An n-well strip tied to the supply at both ends holds p+ emitters at the supply potential. Electrons collected from a particle track lower the well potential. If it falls far enough, the emitter–well junction turns on a parasitic pnp transistor whose base is the well. For a collected current $I$ entering at position $x$, the local shift and the smallest turn-on current are

$$u(x)=\frac{IR\,x(L-x)}{L},\qquad I_{\text{on}}=\frac{4V_{\text{on}}}{RL}.$$

## Model and sign convention

The strip runs from $s=0$ to $s=L$ and has uniform resistance $R$ per unit length. The coordinate $s$ marks where the potential is observed; $x$ marks where the track current enters.

- $u(s)=V_{\text{tie}}-V(s)$ is the downward shift of the well potential. Since the emitters sit at $V_{\text{tie}}$, $u(s)$ is also the forward bias of an emitter at $s$.
- $I>0$ is the magnitude of the collected electron current.
- $j(s)$ is the magnitude of charge per unit time that electrons carry toward larger $s$. It is negative when they move toward smaller $s$.

The ties have zero resistance, so $u(0)=u(L)=0$. The current is treated as steady, and before turn-on the emitters draw no current. Turn-on is defined as the shift reaching $V_{\text{on}}$ at some emitter. Emitters may lie anywhere along the strip, and so may the track.

## Derivation 1: local Ohm's law and continuity

Electrons drift toward higher potential, which means toward smaller $u$. Ohm's law in the strip therefore reads

$$\frac{du}{ds}=-R\,j(s).$$

No charge enters except at $x$, so $j$ is constant on each side of $x$. Hence $u$ is a straight line on each side. With the tie conditions,

$$u(s)=\begin{cases}A\,s, & 0\le s\le x,\\ B\,(L-s), & x\le s\le L.\end{cases}$$

Two conditions at $x$ fix the slopes.

**Continuity of potential:**

$$Ax=B(L-x).$$

**Conservation of charge.** On the left $j=-A/R$, and on the right $j=B/R$. The flow increases by $I$ across the injection point:

$$\frac{B}{R}-\left(-\frac{A}{R}\right)=I\quad\Rightarrow\quad A+B=IR.$$

Substituting $B=IR-A$ into the continuity condition gives $AL=IR(L-x)$. Thus

$$A=\frac{IR(L-x)}{L},\qquad B=\frac{IR\,x}{L}.$$

The profile is a triangle with its peak at $s=x$, where

$$u(x)=Ax=\frac{IR\,x(L-x)}{L}.$$

For a given track position, the emitter at the injection point thus receives the largest bias. To find the worst track position, differentiate the peak:

$$\frac{d}{dx}\left[\frac{IR\,x(L-x)}{L}\right]=\frac{IR(L-2x)}{L},\qquad \frac{d^2}{dx^2}\left[\frac{IR\,x(L-x)}{L}\right]=-\frac{2IR}{L}<0.$$

The maximum lies at $x=L/2$ and equals $IRL/4$. Setting it equal to $V_{\text{on}}$ gives

$$I_{\text{on}}=\frac{4V_{\text{on}}}{RL}.$$

## Derivation 2: least dissipation and power balance

This route finds the division of current from energy, without matching potentials at $x$. It uses Thomson's principle: in a network of positive, linear resistances with no internal electromotive force, with its ties at one potential and its injected currents fixed, the actual steady flow dissipates the least power among all flows that conserve charge.

Let a fraction $f$ of the collected current leave through the tie at $0$, and the fraction $1-f$ through the tie at $L$. Charge conservation makes the current constant in each section, so $f$ is the one free quantity. The dissipated power is

$$P(f)=I^2R\left[f^2x+(1-f)^2(L-x)\right].$$

Its derivatives are

$$\frac{dP}{df}=2I^2R\left[fL-(L-x)\right],\qquad \frac{d^2P}{df^2}=2I^2RL>0.$$

The minimum is therefore at

$$f=\frac{L-x}{L},\qquad 1-f=\frac{x}{L}.$$

Inserting these fractions gives

$$P_{\min}=I^2R\,\frac{(L-x)^2x+x^2(L-x)}{L^2}=\frac{I^2R\,x(L-x)}{L}.$$

Charge passes at the rate $I$ through the potential difference $u(x)$ between the injection point and the ties. The power released is $I\,u(x)$, and all of it is dissipated in the strip. Hence

$$u(x)=\frac{P_{\min}}{I}=\frac{IR\,x(L-x)}{L}.$$

The same balance covers emitters away from the track. The section between the tie at $0$ and a point $s<x$ carries current $fI$ across the difference $u(s)$, so

$$fI\,u(s)=(fI)^2Rs\quad\Rightarrow\quad u(s)=fIRs<fIRx=u(x).$$

The mirror-image argument applies for $s>x$. The largest shift is again at the injection point.

The worst track position now follows from completing the square:

$$\frac{IR\,x(L-x)}{L}=\frac{IR}{4L}\left[L^2-(L-2x)^2\right]\le\frac{IRL}{4}.$$

Equality holds at $x=L/2$. Turn-on at some emitter thus requires $IRL/4\ge V_{\text{on}}$, and the smallest such current is $I_{\text{on}}=4V_{\text{on}}/(RL)$.

## What each route assumes

**Both routes** assume a one-dimensional strip with uniform, current-independent $R$, so the track's carriers do not change the well's resistance. They also assume steady current, injection at one point, ties of zero resistance at one potential, and no other current entering the well. The threshold further assumes that turn-on is set by the single value $V_{\text{on}}$.

**Derivation 1** uses Ohm's law at each point, charge conservation at $x$, and a continuous potential. The division of current between the ties is a consequence of these.

**Derivation 2** uses charge conservation, Thomson's principle and power balance. Uniform temperature and doping meet the principle's condition of no internal electromotive force. Here the minimum fixes the division of current, and the potential follows from the power.

## A lightly doped well at high temperature

Consider a model well of length 40 µm, width 5 µm and conducting depth 1 µm, with donor density $N_d=$ 10¹⁶ cm$^{-3}$. The electron density is set equal to $N_d$ at both temperatures, and hole conduction is omitted from the model. Then

$$R=\frac{1}{q\mu N_d\,W t},\qquad \mu(T)=\mu_0\left(\frac{T}{T_0}\right)^{-m},\qquad V_{\text{on}}(T)=V_0-b\,(T-T_0),$$

where $q$ is the elementary charge, $W$ the width and $t$ the depth. The reference temperature is $T_0=$ 300 K. The assumed parameters are $\mu_0=$ 1200 cm²/(V s), $m=$ 2, $V_0=$ 0.7 V and $b=$ 2 mV/K.

| Quantity | 300 K | 450 K |
|---|---:|---:|
| Mobility, cm²/(V s) | 1200 | 533 |
| $R$, Ω/µm | 1040 | 2340 |
| $V_{\text{on}}$, V | 0.7 | 0.400 |
| $I_{\text{on}}$, µA | 67.3 | 17.1 |

Heating raises $R$ and lowers $V_{\text{on}}$, and both changes reduce the threshold. The hot threshold is 0.254 times the cool one.

Position matters too. For a track at $x$ and an emitter at the same point, the required current is $V_{\text{on}}L/[R\,x(L-x)]$. At 4 µm from a tie in the hot well this is 47.5 µA, or 2.78 times the midpoint value.

### Adding junction leakage

The reverse-biased well–substrate junction can also feed electrons into the well. Let this leakage be a uniform current $g$ per unit length. Because the strip is linear, its shift at $s$ is the sum of the point-injection shifts from Derivation 1:

$$u_g(s)=\frac{gR}{L}\left[(L-s)\int_0^s x\,dx+s\int_s^L(L-x)\,dx\right]=\frac{gR\,s(L-s)}{2}.$$

A track current $I$ is most effective for an emitter at $s$ when it enters at $x=s$. The total shift is then

$$u_{\text{tot}}(s)=R\,s(L-s)\left(\frac{I}{L}+\frac{g}{2}\right).$$

It peaks at $s=L/2$, so the threshold becomes

$$I_{\text{on},g}=\frac{4V_{\text{on}}}{RL}-\frac{gL}{2},$$

provided the right side is positive. For an assumed hot leakage of 20 pA/µm, the reduction $gL/2$ is 0.400 nA, which is 2.34 × 10⁻⁵ of the hot threshold without leakage. In this model, the loss of threshold on heating therefore comes mainly from the higher resistance and the lower turn-on voltage.